# Choosing the Padé Order for a Lepton Loop in g−2

## Definitions and the setting

The setting is the order \(N\), or number of poles, of a rational approximation to a response function at imaginary frequency. It is analysed here for vacuum polarization by one lepton loop; the last section states what carries over to molecular response.

Units are \(\hbar=c=1\), with metric \((+,-,-,-)\) and \(e^2=4\pi\alpha\). The loop lepton has mass \(M\), and the lepton whose moment is wanted has mass \(m\). For Euclidean momentum \(Q^2=-q^2>0\), let
\[
z=\frac{Q^2}{4M^2},\qquad \kappa=\frac{m^2}{4M^2}.
\]
The loop changes photon exchange from \(1/Q^2\) to \([1+\hat\Pi(Q^2)]/Q^2\). The subtraction \(\hat\Pi(0)=0\) makes \(e\) the physical charge. The quantity computed is the contribution \(a\) of this one diagram to \((g-2)/2\), not the complete anomalous moment.

## Why the loop is a Stieltjes function

A virtual photon of mass squared \(s\) can create a pair with momenta \(p_1,p_2\). Use \(\gamma^\mu\not p\,\gamma_\mu=-2\not p\) and \(2p_1\!\cdot p_2=s-2M^2\). The spin-summed current is then
\[
-\mathrm{Tr}[(\not p_1+M)\gamma^\mu(\not p_2-M)\gamma_\mu]=8p_1\!\cdot p_2+16M^2=4(s+2M^2).
\]
Two-body phase space is \(\beta/(8\pi)\), with \(\beta=\sqrt{1-4M^2/s}\). Current conservation gives the current correlator the form \((q^\mu q^\nu-g^{\mu\nu}s)w(s)\). Its contraction with \(-g_{\mu\nu}\) is \(3sw\), so
\[
w=\frac{e^2}{3s}\,4(s+2M^2)\frac{\beta}{8\pi}=\frac{e^2}{6\pi}\beta\Big(1+\frac{2M^2}{s}\Big).
\]
Two photon propagators multiply the correlator by \(1/s^2\), leaving \(-g^{\mu\nu}w/s\) apart from terms in \(q^\mu q^\nu\), which do not affect the moment, as the next section shows. A free vector field of mass squared \(s'\) has \(-g^{\mu\nu}2\pi\delta(s-s')\). The loop therefore adds massive photons with density \(w/(2\pi s)=\sigma(s)/s\), where
\[
\sigma=\frac{\alpha}{3\pi}\beta\Big(1+\frac{2M^2}{s}\Big),\qquad
\hat\Pi=Q^2\int_{4M^2}^\infty\frac{\sigma(s)\,ds}{s(s+Q^2)} .
\]
Set \(u=4M^2/s\). Then \(ds/s\) becomes \(du/u\) after the limits are reversed, and \(Q^2/(s+Q^2)=zu/(1+zu)\). Hence
\[
\hat\Pi=\frac{\alpha}{3\pi}z\Phi(z),\quad
\Phi=\int_0^1\frac{\rho(u)\,du}{1+zu},\quad
\rho=\sqrt{1-u}\,\Big(1+\frac u2\Big)\ge0 .
\]
A positive measure with this denominator defines a Stieltjes function. The point \(u=1\) is the pair threshold, and \(u=0\) is infinite pair energy.

A closed form supplies the reference. With \(u=1-v^2\) and \(b^2=1+1/z\),
\[
z\Phi=\int_0^1\frac{v^2(3-v^2)}{b^2-v^2}dv
=\int_0^1\Big[v^2+b^2-3+\frac{b^2(3-b^2)}{b^2-v^2}\Big]dv,
\]
\[
z\Phi=b^2-\frac83+\frac{b(3-b^2)}2\ln\frac{b+1}{b-1}.
\]

## From polarization to the moment

Consider first a photon of mass squared \(s\) exchanged across the vertex \(p\to p'=p+q\). Let \(k\) and \(k'=k+q\) be the internal lepton momenta before and after the vertex. Terms in the photon propagator proportional to its own momentum \(k-p=k'-p'\) do not affect the moment: between on-shell spinors they cancel both internal lepton propagators and leave only \(\gamma^\mu\). The numerator is
\[
\gamma^\nu(\not k'+m)\gamma^\mu(\not k+m)\gamma_\nu
=-2\not k\gamma^\mu\not k'+4m(k+k')^\mu-2m^2\gamma^\mu .
\]
Let the Feynman parameters be \(x_1,x_2\) for the leptons and \(w\) for the photon, with sum 1. After the shift, \(k=l+wp-x_2q\) and \(k'=k+q\). Terms quadratic in \(l\) give only \(\gamma^\mu\). In the rest, the Dirac equation gives
\[
\not k\to wm-(1-x_1)\not q,\qquad \not k'\to wm+(1-x_2)\not q
\]
at the left and right ends. The term with two factors \(\not q\) gives only \(\gamma^\mu\), since \(\not q\gamma^\mu\not q=2q^\mu\not q-q^2\gamma^\mu\) and \(\not q\) vanishes between the spinors. Averaging over \(x_1\leftrightarrow x_2\) leaves the cross term \(\tfrac12wm(1+w)[\gamma^\mu,\not q]\), and between spinors \([\gamma^\mu,\not q]=2(p+p')^\mu-4m\gamma^\mu\). Also \(k+k'\to w(p+p')\). The coefficient of \((p+p')^\mu\) is therefore
\[
-2wm(1+w)+4mw=2mw(1-w).
\]
The Gordon identity replaces \((p+p')^\mu\) by \(2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu\). Since \(F_2\) multiplies \(i\sigma^{\mu\nu}q_\nu/(2m)\), this coefficient contributes with the factor \(-2m\).

The loop prefactor is \(-ie^2\), and combining three denominators gives a factor 2. Wick rotation gives \(\int d^4l\,(2\pi)^{-4}(l^2-\Delta)^{-3}=-i/(32\pi^2\Delta)\). Together these make \(-\alpha/(4\pi\Delta)\). At \(q^2=0\), \(\Delta=(1-w)^2m^2+ws\), and the integral over \(x_1\) supplies \(1-w\). With \(x=1-w\),
\[
F_2(0)=\frac\alpha\pi\int_0^1dx\,\frac{x^2(1-x)m^2}{x^2m^2+(1-x)s}
=\frac\alpha\pi\int_0^1dx\,(1-x)\frac{Q_x^2}{Q_x^2+s},
\]
where \(Q_x^2=x^2m^2/(1-x)\). Summing over \(s\) with density \(\sigma/s\) gives
\[
a=\frac\alpha\pi\int_0^1dx(1-x)\hat\Pi(Q_x^2)
=\Big(\frac\alpha\pi\Big)^2\frac13\int_0^1dx(1-x)z\Phi(z),\quad z=\frac{\kappa x^2}{1-x}.
\]
The weight is positive, so bounds on \(\Phi\) become bounds on \(a\).

## What the order N does

The Taylor series is \(\Phi=\sum_k(-z)^k\mu_k\), with \(\mu_k=\int_0^1\rho u^kdu\). Here \(\mu_0=0.8\) and \(\mu_1=0.342857\). Two Padé approximants are needed:

- \(G_N=[N-1/N]\), from the first \(2N\) moments;
- \(R_N=[N/N]\), from the first \(2N+1\) moments.

An \(N\)-point Gauss rule for \(\rho\) integrates polynomials through degree \(2N-1\). Its sum \(\sum_iw_i/(1+zu_i)\) has the degrees of \(G_N\) and matches \(2N\) coefficients. Two such fractions have a cross-multiplied difference of degree at most \(2N-1\) that starts at \(z^{2N}\), so they coincide. Likewise, \(R_N\) is the Radau rule with one node fixed at \(u=0\) and exactness through degree \(2N\).

For \(N=1\), the Gauss node is \(\mu_1/\mu_0=0.428571\), and
\[
G_1=\frac{0.8}{1+0.428571z},\qquad
R_1=0.221429+\frac{0.578571}{1+0.592593z}.
\]

**Lower bound.** Let \(P_N\) be orthogonal for \(\rho\), with zeros at the Gauss nodes. The function
\[
\frac{1-P_N(u)^2/P_N(-1/z)^2}{1+zu}
\]
is a polynomial of degree \(2N-1\), because its numerator vanishes at \(u=-1/z\). The Gauss rule integrates it, and at the nodes it equals \(1/(1+zu_i)\). Thus
\[
E_N\equiv\Phi-G_N=\frac1{P_N(-1/z)^2}\int_0^1\frac{\rho P_N^2}{1+zu}du>0 .
\]

**Upper bound.** Let \(S_N\) be orthogonal for \(u\rho\); the free Radau nodes are its zeros. The same argument with \([1+zuS_N(u)^2/S_N(-1/z)^2]/(1+zu)\), of degree \(2N\), gives
\[
U_N\equiv R_N-\Phi=\frac z{S_N(-1/z)^2}\int_0^1\frac{\rho uS_N^2}{1+zu}du>0 .
\]

**Monotonicity.** \(E_N\) is the minimum of \(\int\rho f^2/(1+zu)\,du\) over polynomials \(f\) of degree at most \(N\) with \(f(-1/z)=1\). To see this, write \(f=P_N/P_N(-1/z)+(1+zu)r\), with \(\deg r\le N-1\). The cross term is proportional to \(\int\rho P_Nr\,du=0\), and the remaining term is nonnegative. \(U_N\) is the corresponding minimum with \(\rho\) replaced by \(zu\rho\). A larger \(N\) enlarges the set of trial polynomials, so neither error can grow.

## An error estimate before the calculation

Trial polynomials turn the minimum property into explicit limits. Define \(\sinh\eta=1/\sqrt z\), so \(1+2/z=\cosh2\eta\).

The Chebyshev polynomial \(T_N(2u-1)\) is at most 1 in magnitude on \([0,1]\), and its magnitude at \(u=-1/z\) is \(\cosh(2N\eta)\). For the upper error take \(f=T_{2N+1}(\sqrt u)/\sqrt u\), a polynomial of degree \(N\) because \(T_{2N+1}\) is odd. It satisfies \(uf^2\le1\). At \(u=-1/z\) one has \(\sqrt u=i\sinh\eta\) and \(|T_{2N+1}(i\sinh\eta)|=\sinh((2N+1)\eta)\), so \(f^2=z\sinh^2((2N+1)\eta)\). Therefore
\[
E_N\le\frac{\Phi}{\cosh^2(2N\eta)},\qquad
U_N\le\frac{\Phi}{\sinh^2((2N+1)\eta)} .
\]
At \(z=10\), \(N=4\), the bracket is \(0.213895<0.215686<0.217054\). The errors are \(1.79\times10^{-3}\) and \(1.37\times10^{-3}\), below the limits \(5.86\times10^{-3}\) and \(3.21\times10^{-3}\).

Since \(1/\cosh^2(2N\eta)\le4e^{-4N\eta}\), a relative lower error \(\delta\) at the largest required \(z\) is guaranteed by
\[
N\ge\frac{\ln(4/\delta)}{4\eta}.
\]
At fixed \(z\), convergence is at least exponential. For large \(z\), \(\eta\simeq1/\sqrt z\), so the sufficient order grows as \(\sqrt z\). The \(g-2\) integral reaches \(z=\infty\) as \(x\to1\), and this changes its convergence law.

## Why the integral converges as \(N^{-4}\)

**Comparison with a uniform density.** Because \(\rho'=-3u/(4\sqrt{1-u})\le0\) and \(\rho(0)=1\), we have \(\rho\le1\). Also \((1-u)^2\le\sqrt{1-u}\le\rho\). Let \(E_N^L,U_N^L\) be the errors for density 1. The first inequality gives \(E_N\le E_N^L\). For the second, multiply the minimizer for \(\rho\) by \((1-u)/(1+1/z)\). This is a valid trial polynomial of degree \(N+1\) for density 1, hence
\[
(1+1/z)^2E_{N+1}^L\le E_N\le E_N^L,
\]
and the same holds for \(U_N\).

For density 1 put \(t=1-2u\) and \(y=1+2/z\), so \(1+zu=\tfrac z2(y-t)\). In the remainder, one factor \(P_N(u)/P_N(-1/z)\) may be replaced by 1, because their difference is divisible by \(1+zu\) and orthogonality removes it. With Legendre polynomials \(P_N\) and \(Q_N(y)=\tfrac12\int_{-1}^1P_N(t)/(y-t)\,dt\),
\[
E_N^L=\frac{2Q_N(y)}{zP_N(y)},\qquad
U_N^L=\frac{2[Q_N(y)-Q_{N+1}(y)]}{z[P_{N+1}(y)-P_N(y)]}.
\]
The second result uses \(uS_N\propto P_N(t)-P_{N+1}(t)\), which vanishes at \(u=0\) and has the required orthogonality.

**Large-order limit.** Let \(y=\cosh\theta\), with \(\theta=2\eta\), and use
\[
P_N=\frac1\pi\int_0^\pi(\cosh\theta+\sinh\theta\cos\phi)^Nd\phi,\quad
Q_N=\int_0^\infty\frac{dt}{(\cosh\theta+\sinh\theta\cosh t)^{N+1}} .
\]
Hold \(\zeta=2N/\sqrt z\) fixed as \(N\) grows. Then \(N\theta\to\zeta\), and the integrands become \(e^{\zeta\cos\phi}\) and \(e^{-\zeta\cosh t}\). Thus \(P_N\to I_0(\zeta)\) and \(Q_N\to K_0(\zeta)\). The differences \(N(P_{N+1}-P_N)\) and \(N(Q_N-Q_{N+1})\) acquire factors \(\zeta\cos\phi\) and \(\zeta\cosh t\), and tend to \(\zeta I_1\) and \(\zeta K_1\). Hence
\[
zE_N\to\frac{2K_0(\zeta)}{I_0(\zeta)},\qquad zU_N\to\frac{2K_1(\zeta)}{I_1(\zeta)}.
\]

From \(dz/dx=\kappa x(2-x)/(1-x)^2\) and \(1-x=\kappa x^2/z\),
\[
(1-x)dx=\kappa^2\frac{x^5}{2-x}\frac{dz}{z^3},\qquad
\frac{dz}{z^3}\to\frac{\zeta^3d\zeta}{8N^4}.
\]
The second form includes the reversal of limits. At fixed \(\zeta\), \(x\to1\), so the lower (\(j=0\)) and upper (\(j=1\)) errors of \(a\) approach
\[
\Big(\frac\alpha\pi\Big)^2\frac{\kappa^2C_j}{12N^4},\qquad
C_j=\int_0^\infty\zeta^3\frac{K_j(\zeta)}{I_j(\zeta)}d\zeta .
\]
Numerical quadrature gives \(C_0=1.00453\) and \(C_1=2.33029\).

**Exchange of limit and integral.** For \(z<1\) the Chebyshev limits are exponentially small in \(N\). For \(z\ge1\), \(N\theta\) is at least a fixed fraction of \(\zeta\), and integrable bounds exist:

- Convexity gives \(\cosh\theta+c\sinh\theta\ge e^{c\theta}\) for \(|c|\le1\), so \(P_N\ge I_0(N\theta)\).
- The base in \(Q_N\) is at least \(1+\theta e^t/2\), so \(Q_N\le\ln[1+2/((N+1)\theta)]\).
- Summing the Legendre recurrence gives \((N+1)(P_{N+1}-P_N)=(y-1)\sum_{k\le N}(2k+1)P_k\). For \(Q\) it gives \((N+1)(Q_N-Q_{N+1})=1-(y-1)\sum_{k\le N}(2k+1)Q_k\le1\).

Keeping \(k\ge N/2\) in the first sum and using \(y-1\ge\theta^2/2\), one finds \(zU_N^L\le16/[3(N\theta)^2I_0(N\theta/2)]\). After multiplication by \(\zeta^3\), both bounds are integrable.

## Two loops, two regimes

The rules below were obtained by diagonalizing tridiagonal matrices of recurrence coefficients for \(\rho\). The \(x\) integral used the trapezoidal rule in \(t\), with \(x=1/(1+e^{-t})\). All entries are in units of \((\alpha/\pi)^2\).

**Equal masses**, \(\kappa=1/4\), reference \(0.0156874219\):

| N | lower error | upper error |
|---|---|---|
| 1 | 6.18e-4 | 5.59e-4 |
| 8 | 9.32e-7 | 1.74e-6 |
| 64 | 3.00e-10 | 6.74e-10 |

At \(N=64\) the law predicts a lower error \(0.0625\times1.00453/(12\times64^4)=3.12\times10^{-10}\). The computed error is 0.961 of the unrounded prediction; at \(N=32\) the ratio is 0.924. The shortfall nearly halves when \(N\) doubles, as a \(1/N\) correction would. Removing such a correction gives \(2r_{64}-r_{32}\approx0.998\); for the upper error it gives 0.994.

**Electron loop in the muon moment**, \(m/M=206.768\), \(\kappa=10688.3\), reference \(1.094258\):

| N | lower bound | upper bound |
|---|---|---|
| 1 | 0.2978 | 263.12 |
| 16 | 0.9036 | 4.787 |
| 64 | 1.0633 | 1.2672 |
| 256 | 1.0932 | 1.0974 |

The large first upper bound comes from the constant in \(R_1\). Its contribution is \((\kappa/3)(0.221429)\int_0^1x^2dx=0.221429\,\kappa/9\approx262.97\). A constant in \(\Phi\) makes \(\hat\Pi\) grow linearly with \(Q^2\), whereas the true loop grows logarithmically.

Even at \(N=256\) the lower error is 0.490 of its asymptotic law. The omitted factor \(x^5/(2-x)\) accounts for the size of this reduction. At large \(\zeta\), \(K_0/I_0\simeq\pi e^{-2\zeta}\), and the weight \(\zeta^3e^{-2\zeta}\) has mean \(\zeta=2\). There \((1-x)/x^2=\kappa/N^2\approx0.163\), so \(x\approx0.88\) and the factor is about 0.46. The law requires \(N^2\gg\kappa\), not merely a large \(N\).

With \(\alpha\) from the standard constants, the reference contributions are \(a=8.464\times10^{-8}\) for equal masses and \(a=5.904\times10^{-6}\) for the electron loop.

## Guidance

**Use both approximants.** Their difference is a guaranteed error bar in exact arithmetic, given exact moments of a positive density. A small change between successive \(G_N\) is not such a bar.

**Estimate the order from the mass ratio.** If \(\hat a=a/(\alpha/\pi)^2\), the law for a relative bracket width \(\delta\) gives
\[
N\approx\left[\frac{\kappa^2(C_0+C_1)}{12\,\delta\,\hat a}\right]^{1/4}.
\]
For equal masses and \(\delta=10^{-6}\) this is 32.4; the computed smallest order is 32. For the electron loop and \(\delta=10^{-2}\) it is 232, while 190 suffices, because the law is not yet reached.

**Combine the bounds only after the law has set in.** If \(a_L,a_U\) are the bounds, \((C_1a_L+C_0a_U)/(C_0+C_1)\) cancels the leading errors. For equal masses at \(N=64\) its error is about \(-6\times10^{-12}\), against \(-3.0\times10^{-10}\) for \(a_L\). For the electron loop at \(N=16\) its error is about \(+0.98\), worse than the lower bound's \(-0.19\). The combination is an estimate, not a bound.

**Transfer to molecular response with care.** A ground-state dynamic polarizability with oscillator strengths \(f_n\ge0\) is
\[
\alpha_{\rm pol}(i\omega)=\frac{e^2}{m_e}\sum_n\frac{f_n}{\omega_n^2+\omega^2}
=\frac{e^2}{m_e\omega_1^2}\sum_n\frac{f_nu_n}{1+zu_n},
\]
with \(u_n=\omega_1^2/\omega_n^2\), \(z=\omega^2/\omega_1^2\) and \(\omega_1\) the lowest excitation frequency; here \(e^2\) is in Gaussian convention. The ordering and the Chebyshev limits then apply, with \(\sinh\eta=\omega_1/\omega\). The sufficient order is set by the largest frequency relative to the lowest excitation. The \(N^{-4}\) law does not carry over automatically: it used \(\rho(0)=1\) and the \(g-2\) weight. Negative strengths, as for an excited initial state, or errors in the moments remove the guarantee.
